# Solution key: limits and scaling of the second laser threshold

**Question.** An optically pumped methanol laser emits at 119 µm. Model it as a unidirectional ring laser with one resonant mode and a uniform field. The medium is closed, with two nondegenerate levels; all active molecules are at rest along the axis, and the pump acts as an incoherent source of inversion. Find (a) the dimensionless groups, (b) the second threshold, (c) its limits in cavity loss and inversion decay, (d) the limits in pump strength and for a good cavity, and (e) the numbers and the dependence on pressure. [20 marks]

## (a) Dimensional analysis [4]

Let $\Omega=\mu\mathcal E/\hbar$ be the Rabi frequency of the field amplitude $\mathcal E$, $v$ the polarization amplitude in units of $N\mu$, and $w$ the inversion per active molecule. Here $\mu$ is the transition dipole and $N$ the density of molecules in the two levels. The rates $\kappa,\gamma_\perp,\gamma_\parallel$ are the decay rates of field amplitude, polarization and inversion. In the rotating-wave and slowly-varying-envelope approximations, with phases chosen to make the amplitudes real,

$$\dot\Omega=-\kappa\Omega+gv,\quad \dot v=-\gamma_\perp v+\Omega w,\quad \dot w=-\gamma_\parallel(w-w_0)-\Omega v,\qquad g=\frac{\omega N\mu^2}{2\varepsilon_0\hbar}.$$

A steady nonzero field requires $w=w_{th}=\kappa\gamma_\perp/g$. Rescaling $v$ and $w$ together leaves the four quantities $\kappa,\gamma_\perp,\gamma_\parallel,gw_0$. Their dimensions involve time alone, so three groups remain:

$$s=\frac{\kappa}{\gamma_\perp},\qquad b=\frac{\gamma_\parallel}{\gamma_\perp},\qquad r=\frac{w_0}{w_{th}}=\frac{gw_0}{\kappa\gamma_\perp}.$$

With $\Omega=\sqrt{\gamma_\perp\gamma_\parallel}\,E$, $v=(\kappa/g)\sqrt{\gamma_\perp\gamma_\parallel}\,P$, $w=w_{th}D$ and time in units of $1/\gamma_\perp$,

$$E'=s(P-E),\quad P'=ED-P,\quad D'=b(r-D-EP).$$

Setting $X=\sqrt b\,E$, $Y=\sqrt b\,P$, $Z=r-D$ gives the Lorenz equations

$$X'=s(Y-X),\quad Y'=X(r-Z)-Y,\quad Z'=XY-bZ.$$

For $r>1$ the lasing state has $D=1$, $E=P$ and intensity $I=E^2=r-1$.

For the closed medium $\gamma_\perp=\gamma_\parallel/2+\gamma_\phi$ with pure dephasing $\gamma_\phi\ge0$, hence $0<b\le2$.

## (b) Second threshold [4]

Linearizing about the lasing state gives

$$\lambda^3+(s+b+1)\lambda^2+b(s+r)\lambda+2sb(r-1)=0.$$

All coefficients are positive. By the Routh–Hurwitz criterion the state is linearly stable exactly when $(s+b+1)(s+r)>2s(r-1)$, that is, when

$$s(s+b+3)>r(s-b-1).$$

If $s\le b+1$, this holds for every $r>1$. If $s>b+1$, that is $\kappa>\gamma_\perp+\gamma_\parallel$, stability is lost as $r$ rises through

$$r_H=\frac{s(s+b+3)}{s-b-1},\qquad \omega_H^2=\frac{2bs(s+1)}{s-b-1}.$$

At $r_H$ the roots are $\pm i\omega_H$ and $-(s+b+1)$. Phase perturbations have roots $0$ and $-(s+1)$, so they add no growing mode.

## (c) Limits in $s$ and $b$ [5]

**Cavity loss.** Put $d=s-b-1>0$. Division gives

$$r_H=d+(3b+5)+\frac{2(b+1)(b+2)}{d}.$$

- Near the edge, $d\to0$: $r_H\simeq 2(b+1)(b+2)/d+(3b+5)$.
- Very bad cavity, $s\to\infty$: $r_H\simeq s+(2b+4)$, with next term $2(b+1)(b+2)/s$.

The first and last terms are equal at $d_*=\sqrt{2(b+1)(b+2)}$. This crossover is also the minimum:

$$s_*=b+1+d_*,\qquad r_{min}=3b+5+2\sqrt{2(b+1)(b+2)}.$$

**Inversion decay.** For $b\to0$, $r_{min}\simeq9+6b$ and $s_*\to3$. Since $r_{min}$ increases with $b$, $r_H>9$ for every $b>0$; the value 9 is a limit. At $b=2$ the minimum is $11+4\sqrt6=$ 20.8.

At fixed $s>1$,

$$r_H=\frac{s(s+3)}{s-1}+\frac{2s(s+1)\,b}{(s-1)(s-1-b)}.$$

- Small $b$: the correction is $2s(s+1)b/(s-1)^2$.
- Upper end, $b\to s-1$, accessible for $s\le3$: $r_H=2s(s+1)/(s-1-b)-s$, which diverges.
- For $s>3$ the upper end is $b=2$, where $r_H=s(s+5)/(s-3)$.

The two terms are equal at $b_\times=(s+3)(s-1)/(3s+5)$, a crossover within the model if $b_\times\le2$.

## (d) Limits in $r$, and the good cavity [3]

**Just above the first threshold.** Let $\epsilon=r-1$ and insert $\lambda=\lambda_1\epsilon+\lambda_2\epsilon^2$ in the cubic. The slow root is

$$\lambda\simeq-\frac{2s}{s+1}\epsilon-\frac{2s[b(s-1)+2s(s+1)]}{b(s+1)^3}\epsilon^2.$$

For $s>1$ the terms are equal at $\epsilon_\times=b(s+1)^2/[b(s-1)+2s(s+1)]$.

**Strong pump.** As $r\to\infty$ the real root is $-2s+2s(s-1)(2s-b)/(br)$. The three roots sum to $-(s+b+1)$, so the oscillating pair grows at

$$\mathrm{Re}\,\lambda\simeq\frac{s-b-1}{2}-\frac{s(s-1)(2s-b)}{br}.$$

For $s>b+1$ and $s>1$ the terms have equal size at $r_\times=2s(s-1)(2s-b)/[b(s-b-1)]$. The change of stability itself lies at $r_H$.

**Good cavity.** For $s\to0$ at fixed $r>1$ there is no second threshold, and the slow root is

$$\lambda\simeq-\frac{2(r-1)}{r}s-\frac{2(r-1)[(b+2)r-2(b+1)]}{br^3}s^2.$$

The terms are equal in size at $s_\times=br^2/|(b+2)r-2(b+1)|$ when the denominator is nonzero.

## (e) Numbers for the laser [4]

Assume $\kappa=$ 2 × 10⁷ s⁻¹, $b=$ 0.5, and $\gamma_\perp=Cp$ with $C=$ 5 × 10⁵ s⁻¹ Pa⁻¹. These are model parameters. Then $s=\kappa/(Cp)$, and the ratio $\kappa/\omega=$ 1.26 × 10⁻⁶ is consistent with a slow envelope.

The second threshold exists for $p<p_c=\kappa/[C(1+b)]=$ 26.7 Pa. It is lowest at $p_*=\kappa/(Cs_*)=$ 9.44 Pa, where $r_{min}=$ 12.0.

| $p$ (Pa) | $s$ | $r_H$ | Edge form | Bad-cavity form, two terms | $\gamma_\perp\omega_H/2\pi$ (MHz) |
|---|---|---|---|---|---|
| 5 | 8.00 | 14.2 | 7.65 | 13.0 | 1.32 |
| 10 | 4.00 | 12.0 | 9.50 | 9.00 | 2.25 |
| 20 | 2.00 | 22.0 | 21.5 | 7.00 | 5.51 |

At 10 Pa the crossovers of part (d) are $\epsilon_\times=$ 0.301 and $r_\times=$ 144; that of part (c) is $b_\times=$ 1.24.

**Pressure window.** At fixed $r>r_{min}$, solving $r_H=r$ for $s$ gives

$$s_\pm=\tfrac12\left[r-b-3\pm\sqrt{(r-b-3)^2-4r(b+1)}\right].$$

The lasing state is unstable for $s_-<s<s_+$. For $r=$ 15 this means pressures between 4.44 and 16.0 Pa.

**Inversion required.** Take an ideal gas at 300 K, an assumed fraction $f=$ 0.001 of molecules in the two levels, and an assumed dipole of 1 debye. With $N=fp/(k_BT)$ the pressure cancels:

$$w_{th}=\frac{2\varepsilon_0\hbar\,\kappa Ck_BT}{\omega\mu^2f}.$$

This gives $w_{th}=$ 4.39 × 10⁻⁴. The pump ratio 15 therefore needs $w_0=$ 0.00659, below the bound $w_0\le1$. At fixed $w_0$, $f$ and $T$, changing the pressure moves $s$ but not $r$, so the laser crosses the instability window at constant pump ratio.